SOLUTION KEY: Reflection formulas and transport integrals of n-PbTe

Task. Find the Seebeck coefficient S and the Lorenz number L of n-PbTe at 300 K, for an assumed Fermi level 30 meV above the conduction-band edge.

Conventions. F_j(η) = (1/j!) ∫₀^∞ x^j f dx, with f = 1/(1 + e^(x−η)) and j = 0, 1, 2, 3. In PbTe, x and η are the electron energy and the Fermi level, measured from the band edge in units of k_BT; here η = 1.16. The model assumes one parabolic band, no holes, and acoustic-phonon scattering with relaxation time ∝ x^(−1/2). With K_m = ∫₀^∞ x^(m+1) (−∂f/∂x) dx = (m+1)! F_m(η) and e > 0,

S = −(k_B/e)(K₁/K₀ − η),
L = (k_B/e)² [K₂/K₀ − (K₁/K₀)²].

A. WRONG ATTEMPT (contains an error; its answer is false)

(1) Graphene with bands ±ħv|k| and fourfold degeneracy, η being measured from the band crossing, has n = N F₁(η) and p = N F₁(−η), where N = (2/π)(k_BT/ħv)².
(2) Since F₀(η) − F₀(−η) = η, integration gives n − p = N(η²/2 + π²/6).
(3) Hence F₁(η) = η²/2 + π²/6 + F₁(−η).
(4) For PbTe, F₁(−η) = −Li₂(−e^(−η)) = 0.292, so F₁(η) = 2.61. With F₀(η) = 1.43 and, by numerical integration, F₂(η) = 2.47:

S = −0.214 mV/K, L = −2.17 × 10⁻⁸ V²/K². (Wrong)

B. Symptom

L is negative. Yet K₂/K₀ − (K₁/K₀)² is the variance of x under the positive weight x(−∂f/∂x), so L must be positive.

C. Faulty line

Line (2). At η = 0 it gives n − p = Nπ²/6, although n = p there. The chain rule gives d/dη F₁(−η) = −F₀(−η), so F₀(η) − F₀(−η) is the derivative of the sum F₁(η) + F₁(−η), not of the difference.

D. Mended derivation

Direct integration gives F₀(η) = ln(1 + e^η), hence

F₀(η) − F₀(−η) = ln[(1 + e^η)/(1 + e^(−η))] = η.

Integration by parts gives dF_j/dη = F_(j−1) for j ≥ 1. Integrate three times from η = 0, with 2F₁(0) = π²/6 and 2F₃(0) = 7π⁴/360; the difference for j = 2 vanishes at η = 0:

F₁(η) + F₁(−η) = η²/2 + π²/6
F₂(η) − F₂(−η) = η³/6 + π²η/6
F₃(η) + F₃(−η) = η⁴/24 + π²η²/12 + 7π⁴/360

In graphene, therefore, the sum is elementary: n + p = N(η²/2 + π²/6). The difference keeps a dilogarithm: n − p = N[η²/2 + π²/6 + 2Li₂(−e^(−η))].

For PbTe, F₁(η) = η²/2 + π²/6 − F₁(−η) = 2.03, while F₀ and F₂ stand. The correct answer for the model is

S = −0.144 mV/K, L = 1.74 × 10⁻⁸ V²/K².

E. Size of the error

The slip raises F₁(η) by 2F₁(−η) = 0.583. It shifts S by

ΔS = −(k_B/e) · 4F₁(−η)/F₀(η) = −0.0702 mV/K,

which makes |S| too large by 49 percent. It shifts L by −3.91 × 10⁻⁸ V²/K², enough to reverse its sign.